# Complex band structure from principal-layer blocks with singular coupling: a program that tests the result

```python
# Complex band structure from principal-layer blocks (Hartree atomic units).
# Layers obey  C c_{n-1} + A c_n + B c_{n+1} = 0,  A = H0 - E S0, B = H1 - E S1,
# C = H1^+ - E S1^+ (= B^+ for real E).  c_n = lam^n phi  =>  Q(lam) phi = 0,
# Q = C + lam A + lam^2 B, P = Q/lam, N orbitals per layer, B = U Sig V^+ of rank r.
# Under test (real E, det Q not identically 0): roots pair as lam <-> 1/conj(lam);
# at least N-r roots at 0 and at infinity; det Q = lam^(N-r) det P(l0) det(K0 - lam K1)
# with a 2r x 2r pencil built from G = -P(l0)^-1, |l0| = 1; flux selection rule,
# velocity, surface Green function, edge state, and effect of a small full-rank coupling.
import numpy as np
import scipy.linalg as la
from scipy.optimize import linear_sum_assignment
from scipy.constants import physical_constants as pc

EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10
dag = lambda x: x.conj().T
rng = np.random.default_rng(7)

def blocks(m, z):
    H0, H1, S0, S1 = m
    return H0 - z * S0, H1 - z * S1, dag(H1) - z * dag(S1)

def companion(A, B, C, cut=1e-7):
    n = len(A); I = np.eye(n); O = np.zeros((n, n))
    al, be = la.eig(np.block([[O, I], [-C, -A]]), np.block([[I, O], [O, B]]),
                    right=False, homogeneous_eigvals=True)
    zero = abs(al) < cut * abs(be); inf = abs(be) < cut * abs(al); fin = ~(zero | inf)
    return al[fin] / be[fin], int(zero.sum()), int(inf.sum())

def reduced(A, B):
    Uf, s, Vh = la.svd(B); r = int(np.sum(s > 1e-12 * s[0])); Vf = dag(Vh)
    U, V, Sg = Uf[:, :r], Vf[:, :r], np.diag(s[:r])
    trial = np.exp(1j * (0.1 + 2 * np.pi * np.arange(16) / 16))
    smin = [la.svdvals(A + l * B + dag(B) / l)[-1] for l in trial]
    if max(smin) < 1e-10 * (la.norm(A, 2) + s[0]):
        raise ValueError('singular pencil')
    l0 = trial[int(np.argmax(smin))]
    P0 = A + l0 * B + dag(B) / l0; G = -la.inv(P0); I = np.eye(r)
    VU, VV, UU, UV = (dag(x) @ G @ y @ Sg for x, y in ((V, U), (V, V), (U, U), (U, V)))
    K0 = np.block([[I + l0 * VU, -VV], [l0 * UU, -UV]])
    K1 = np.block([[VU, -VV / l0], [UU, -I - UV / l0]])
    (al, be), Y = la.eig(K0, K1, homogeneous_eigvals=True)
    fin = (abs(al) > 1e-10 * abs(be)) & (abs(be) > 1e-10 * abs(al))
    lam = al[fin] / be[fin]; Yf = Y[:, fin]
    phi = G @ (U @ Sg @ Yf[:r] * (lam - l0) + V @ Sg @ Yf[r:] * (1 - lam / l0))
    phi = phi / la.norm(phi, axis=0)
    J = 1j * ((dag(phi) @ B @ phi) * lam[None, :] - (dag(phi) @ dag(B) @ phi) * lam.conj()[:, None])
    keep = abs(al) < (1 - 1e-8) * abs(be)
    unit = abs(abs(lam) - 1) < 1e-8
    keep[np.where(fin)[0][unit & (J.diagonal().real > 0)]] = True
    return dict(r=r, U=U, Sg=Sg, Up=Uf[:, r:], Vp=Vf[:, r:], l0=l0, P0=P0, K0=K0, K1=K1,
                lam=lam, phi=phi, J=J, unit=unit, X=Y[:, keep], al=al, be=be)

def surface_g(A, R, X=None):
    X = R['X'] if X is None else X; r = R['r']
    assert X.shape[1] == r
    return -la.inv(A + R['U'] @ R['Sg'] @ X[:r] @ la.inv(X[r:]) @ dag(R['U']))

def decimation(m, z):
    A, B, C = blocks(m, z); es, eb, a, b = -A, -A, -B, -C
    for _ in range(80):
        g = la.inv(eb); agb, bga = a @ g @ b, b @ g @ a
        es, eb, a, b = es - agb, eb - agb - bga, -a @ g @ a, -b @ g @ b
        if la.norm(a) + la.norm(b) < 1e-15:
            return la.inv(es)
    raise RuntimeError('decimation not converged')

def align(x, y):
    assert len(x) == len(y)
    i, j = linear_sum_assignment(abs(x[:, None] - y[None, :]) / abs(y)[None, :])
    return x[i], y[j]

def mismatch(x, y):
    p, q_ = align(np.asarray(x), np.asarray(y)); return np.max(abs(p - q_) / abs(q_))

def bloch(m, th):
    l = np.exp(1j * th); H0, H1, S0, S1 = m
    return H0 + l * H1 + dag(H1) / l, S0 + l * S1 + dag(S1) / l

bands = lambda m, th: la.eigh(*bloch(m, th), eigvals_only=True)

def slab(m, L):
    up = np.eye(L, k=1); H0, H1, S0, S1 = m
    return [np.kron(np.eye(L), x) + np.kron(up, y) + np.kron(up.T, dag(y)) for x, y in ((H0, H1), (S0, S1))]

def doubled(A, B):
    O = np.zeros_like(A)
    return np.block([[A, B], [dag(B), A]]), np.block([[O, O], [B, O]])

def velocity(m, R, i):
    S = bloch(m, np.angle(R['lam'][i]))[1]; p = R['phi'][:, i]
    return R['J'][i, i].real / (p.conj() @ S @ p).real

def random_model(im):
    rnd = lambda a, b: rng.normal(size=(a, b)) + im * 1j * rng.normal(size=(a, b))
    herm = lambda x: (x + dag(x)) / la.norm(x + dag(x), 2)
    U, V = la.qr(rnd(6, 6))[0][:, :2], la.qr(rnd(6, 6))[0][:, :2]
    Ms = rnd(2, 2)
    return (np.diag([-4., -4, -4, 4, 4, 4]) + 1.5 * herm(rnd(6, 6)), U @ np.diag([1, .6]) @ dag(V),
            np.eye(6) + 0.1 * herm(rnd(6, 6)), U @ (0.1 * Ms / la.norm(Ms, 2)) @ dag(V))

# ---------- generic complex model, N = 6, r = 2, energy in a gap ----------
m = random_model(1); N, Eg = 6, 0.1
A, B, C = blocks(m, Eg); R = reduced(A, B); r, lam = R['r'], R['lam']
fin, n0, ninf = companion(A, B, C)
assert r == 2 and n0 == ninf == N - r and mismatch(fin, lam) < 1e-8
detQ = lambda l: la.det(C + l * A + l * l * B)
co = np.fft.fft([detQ(np.exp(2j * np.pi * j / (2 * N + 1))) for j in range(2 * N + 1)]) / (2 * N + 1)
big = abs(co).max()
assert abs(co - co[::-1].conj()).max() < 1e-11 * big and abs(co[:N - r]).max() < 1e-11 * big
lead = la.det(R['Sg']) * abs(la.det(dag(R['Vp']) @ A @ R['Up']))
assert abs(abs(co[N - r]) / lead - 1) < 1e-8
assert mismatch(np.roots(co[N - r:N + r + 1][::-1]), lam) < 1e-7
for l in (0.3 + 0.8j, -1.7 + 0.2j):
    assert abs(l ** (N - r) * la.det(R['P0']) * la.det(R['K0'] - l * R['K1']) / detQ(l) - 1) < 1e-10
err_pair = mismatch(fin, 1 / fin.conj())
assert err_pair < 1e-8 and mismatch(fin, 1 / fin) > 1e-3 and mismatch(fin, fin.conj()) > 1e-3
for a_, la_ in enumerate(lam):
    Qa = C + la_ * A + la_ ** 2 * B; sc = 1 + abs(la_) ** 2
    b_ = int(np.argmin(abs(lam - 1 / la_.conj())))
    assert la.norm(Qa @ R['phi'][:, a_]) < 1e-9 * sc and la.norm(R['phi'][:, b_].conj() @ Qa) < 1e-9 * sc
    for c_ in range(len(lam)):
        if c_ == b_:
            assert abs(R['J'][a_, c_]) > 1e-5
        else:
            assert abs(R['J'][a_, c_]) < 1e-9 * (1 + abs(la_) + abs(lam[c_]))
z = Eg + 0.3j
fz, fzc = companion(*blocks(m, z))[0], companion(*blocks(m, np.conj(z)))[0]
assert mismatch(fz, 1 / fzc.conj()) < 1e-8 and mismatch(fz, 1 / fz.conj()) > 1e-3
fr = companion(*blocks(random_model(0), Eg))[0]
assert max(mismatch(fr, 1 / fr), mismatch(fr, fr.conj()), mismatch(fr, 1 / fr.conj())) < 1e-8
gs = surface_g(A, R)
assert la.norm(gs - decimation(m, Eg)) < 1e-10
Zq = la.ordqz(R['K0'], R['K1'], sort='iuc', output='complex')[5]
assert la.norm(gs - surface_g(A, R, Zq[:, :r])) < 1e-10
assert mismatch(reduced(*doubled(A, B))['lam'], lam ** 2) < 1e-6
# small full-rank addition eps*Cp to B
Cp = rng.normal(size=(N, N)) + 1j * rng.normal(size=(N, N)); Cp /= la.norm(Cp, 2)
shift = []
for eps in (1e-6, 2e-6):
    Be = B + eps * Cp; fe = companion(A, Be, dag(Be), cut=1e-13)[0]
    assert len(fe) == 2 * N
    fe = fe[np.argsort(abs(fe))]
    pred = la.eigvals(-eps * la.solve(dag(R['Vp']) @ A @ R['Up'], dag(R['Vp']) @ dag(Cp) @ R['Up']))
    p, q_ = align(fe[:N - r], pred)
    assert abs(p - q_).max() < 1e-3 * abs(pred).max()
    shift.append(mismatch(fe[N - r:N + r], lam))
assert abs(shift[1] / shift[0] - 2) < 0.01
# propagating roots against Bloch diagonalization
th, h = 0.7, 1e-5; vfd = (bands(m, th + h) - bands(m, th - h)) / (2 * h)
for j, Ej in enumerate(bands(m, th)):
    Aj, Bj, _ = blocks(m, Ej); Rj = reduced(Aj, Bj); i = int(np.argmin(abs(Rj['lam'] - np.exp(1j * th))))
    assert abs(Rj['lam'][i] - np.exp(1j * th)) < 1e-8 and abs(velocity(m, Rj, i) - vfd[j]) < 1e-7
    Ju = Rj['J'].diagonal().real[Rj['unit']]
    assert (Ju > 0).sum() == (Ju < 0).sum() and Rj['X'].shape[1] == r
    if j == np.argmax(abs(vfd)):   # tolerance covers the O(eta) broadening of the reference
        gj = surface_g(Aj, Rj)
        assert la.norm(gj - decimation(m, Ej + 1e-7j)) < 1e-4 * la.norm(gj)
print(f'random model: N = {N}, r = {r}, E = {Eg} Ha, zero roots {n0}, infinite roots {ninf}')
print('random model |lam|:', ' '.join(f'{x:.5f}' for x in np.sort(abs(lam))))
print(f'random model pairing error {err_pair:.1e}, error of lam->1/lam {mismatch(fin, 1 / fin):.3f}')
print(f'eps = 2e-6: max spurious |lam| {abs(fe[:N - r]).max():.3e}, rel. shift of true roots {shift[1]:.3e}')

# ---------- honeycomb lattice, zigzag layers, orbitals (A site, B site) ----------
D, t, s, d, q = 0.05, -0.1, 0.1, 3.0, 0.8 * np.pi
ap = 1.5 * d
def honey(f):
    F = np.array([[0, f], [np.conj(f), 0]], complex); T = np.array([[0, 0], [1, 0]], complex)
    return np.diag([D, -D]) + t * F, t * T, np.eye(2) + s * F, s * T
f = 1 + np.exp(1j * q); hm = honey(f)
def closed(E):
    x = ((E * E - D * D) / (t - E * s) ** 2 - 1 - abs(f) ** 2) / abs(f)
    mu = x / 2 + np.array([1, -1]) * np.sqrt(complex(x * x / 4 - 1))
    return x, mu, mu * np.exp(-0.5j * q)
cs = lambda x: f'{x.real:.6f}{x.imag:+.6f}i'
print(f'Delta = {D} Ha, t = {t} Ha, s = {s}, bond = {d} bohr, a_perp = {ap} bohr, q/pi = {q / np.pi:.1f}')
print(f'f = {cs(f)}, |f| = {abs(f):.6f}')
E = 0.02; A, B, C = blocks(hm, E); R = reduced(A, B); x, mu, lc = closed(E)
fin, n0, ninf = companion(A, B, C)
assert mismatch(R['lam'], lc) < 1e-11 and mismatch(fin, lc) < 1e-11 and (n0, ninf) == (1, 1)
assert mismatch(companion(*blocks(honey(np.conj(f)), E))[0], fin.conj()) < 1e-11
li, lo = fin[np.argsort(abs(fin))]
assert abs(li.conj() * lo - 1) < 1e-11 and abs(li * lo - 1) > 0.5
Hs, Ss = slab(hm, 81); Gc = la.inv(E * Ss - Hs); c = 40
rr, rl = Gc[2 * (c + 6), 2 * c] / Gc[2 * (c + 5), 2 * c], Gc[2 * (c - 6), 2 * c] / Gc[2 * (c - 5), 2 * c]
assert abs(rr - li) < 1e-9 and abs(rl - 1 / lo) < 1e-9
gs = surface_g(A, R); assert la.norm(gs - decimation(hm, E)) < 1e-9
A2, B2 = doubled(A, B); f2, z2, i2 = companion(A2, B2, dag(B2))
assert mismatch(f2, fin ** 2) < 1e-9 and (z2, i2) == (3, 3)
kap = -np.log(abs(li)) / ap
print(f'gap: E = {E} Ha = {E * EV:.4f} eV, tau = {t - E * s:.4f} Ha, sigma(B) = {R["Sg"][0, 0]:.4f} Ha')
print(f'gap: mu+1/mu = {x:.6f}, mu = {mu[0].real:.6f}, {mu[1].real:.6f}; zero roots {n0}, infinite {ninf}')
print(f'gap: arg(l0) = {np.angle(R["l0"]):.6f} rad, det P(l0) = {la.det(R["P0"]).real:.6e} Ha^2')
print('gap: K0 rows', '; '.join(', '.join(cs(v) for v in row) for row in R['K0']))
print('gap: K1 rows', '; '.join(', '.join(cs(v) for v in row) for row in R['K1']))
print(f'gap: lam_in = {cs(li)}, |lam_in| = {abs(li):.6f}')
print(f'gap: lam_out = {cs(lo)}, |lam_out| = {abs(lo):.6f}')
print(f'gap: conj(lam_in) lam_out = {cs(li.conj() * lo)}, lam_in lam_out = {cs(li * lo)}')
print(f'gap: kappa = {kap:.6f} 1/bohr = {kap / ANG:.6f} 1/Angstrom, 1/kappa = {1 / kap:.4f} bohr')
print(f'gap: 81-layer G ratio right {cs(rr)}, left {cs(rl)}')
print(f'gap: |J| diagonal max {abs(R["J"].diagonal()).max():.1e} Ha, partner {abs(R["J"][0, 1]):.6f} Ha')
print(f'gap: g_s AA = {gs[0, 0].real:.5f}, BB = {gs[1, 1].real:.5f} 1/Ha')
print(f'gap, doubled layer: |roots| {np.sort(abs(f2))[0]:.6f}, {np.sort(abs(f2))[1]:.6f}; zero {z2}, infinite {i2}')

E = 0.12; A, B, C = blocks(hm, E); R = reduced(A, B); x, mu, lc = closed(E); eta = 1e-7
assert mismatch(R['lam'], lc) < 1e-11 and R['unit'].all()
fz = companion(*blocks(hm, E + 1j * eta))[0]
print(f'band: E = {E} Ha = {E * EV:.4f} eV, tau = {t - E * s:.4f} Ha, mu+1/mu = {x:.6f}, eta = {eta} Ha')
for i in range(2):
    l = R['lam'][i]; th = np.angle(l); v = velocity(hm, R, i)
    fd = (bands(hm, th + h)[1] - bands(hm, th - h)[1]) / (2 * h)
    assert abs(bands(hm, th)[1] - E) < 1e-12 and abs(v - fd) < 1e-9
    lg = np.log(abs(fz[np.argmin(abs(fz - l))]))
    assert abs(lg / (-eta / v) - 1) < 1e-4
    print(f'band: lam = {cs(l)}, k_perp = {np.angle(l * np.exp(0.5j * q)) / ap:.6f} 1/bohr, '
          f'dE/dtheta = {v:.6f} Ha, v = {v * ap:.6f} a.u., ln|lam(E+i eta)| = {lg:.4e}')
gs, gd = surface_g(A, R), decimation(hm, E + 1j * eta)
assert la.norm(gs - gd) < 1e-4 * la.norm(gs) and gs[0, 0].imag < 0
print(f'band: g_s AA modes {cs(gs[0, 0])}, decimation {cs(gd[0, 0])} 1/Ha')

level = lambda w: np.roots([1 - w * s * s, 2 * w * t * s, -(D * D + w * t * t)]).real.max()
E = level(abs(f) ** 2); A, B, C = blocks(hm, E); R = reduced(A, B)
assert la.svdvals(A)[-1] < 1e-14 and mismatch(R['lam'], closed(E)[2]) < 1e-11
print(f'det A = 0 at E = {E:.6f} Ha: sigma_min(A) = {la.svdvals(A)[-1]:.1e} Ha, mu+1/mu = {closed(E)[0]:.6f}')
print(f'det A = 0: lam = {cs(R["lam"][0])}, {cs(R["lam"][1])}')

R = reduced(*blocks(hm, D)[:2]); xb = abs(R['X'][1, 0]) / la.norm(R['X'][:, 0])
ev, vec = la.eigh(*slab(hm, 60)); i = int(np.argmin(abs(ev - D))); ratio = vec[2, i] / vec[0, i]
le = R['lam'][np.argmin(abs(R['lam']))]
assert xb < 1e-12 and abs(ev[i] - D) < 1e-12 and abs(ratio - le) < 1e-10
assert abs(le + np.conj(f)) < 1e-12 and abs(vec[1::2, i]).max() < 1e-10
print(f'edge: slab level {ev[i]:.8f} Ha = {ev[i] * EV:.4f} eV, |X_beta| = {xb:.1e}')
print(f'edge: lam = {cs(le)}, slab ratio {cs(ratio)}, kappa = {-np.log(abs(le)) / ap:.6f} 1/bohr')
f5 = 1 + np.exp(0.5j * np.pi); R5 = reduced(*blocks(honey(f5), D)[:2])
xb5 = abs(R5['X'][1, 0]) / la.norm(R5['X'][:, 0])
dist = abs(la.eigh(*slab(honey(f5), 60), eigvals_only=True) - D).min()
assert xb5 > 0.05 and dist > 5e-3
print(f'q/pi = 0.5: |f| = {abs(f5):.6f}, |X_beta| = {xb5:.4f}, nearest slab level off by {dist:.5f} Ha')

h0 = honey(0.0); E = 0.02; A, B, C = blocks(h0, E)
fin, n0, ninf = companion(A, B, C, cut=1e-6)   # a Jordan pair may split as sqrt(machine eps)
R = reduced(A, B); null = 2 - np.linalg.matrix_rank(C)
assert len(fin) == 0 and (n0, ninf) == (2, 2) and null == 1 and len(R['lam']) == 0
assert abs(la.det(dag(R['Vp']) @ A @ R['Up'])) < 1e-14
assert la.norm(surface_g(A, R) - decimation(h0, E)) < 1e-9
Ef = level(1.0)
assert max(abs(bands(h0, a)[1] - Ef) for a in (0.0, 1.1, 2.9)) < 1e-12
flagged = False
try:
    reduced(*blocks(h0, Ef)[:2])
except ValueError:
    flagged = True
assert flagged
print(f'q = pi, E = {E} Ha: zero roots {n0}, infinite {ninf}, nullity of B^+ {null}')
print(f'q = pi: flat band at E = {Ef:.6f} Ha, singular pencil flagged: {flagged}')
print('success')
```

Printed output:

```
random model: N = 6, r = 2, E = 0.1 Ha, zero roots 4, infinite roots 4
random model |lam|: 0.03102 0.17815 5.61309 32.23718
random model pairing error 5.3e-15, error of lam->1/lam 1.994
eps = 2e-6: max spurious |lam| 5.211e-07, rel. shift of true roots 9.916e-06
Delta = 0.05 Ha, t = -0.1 Ha, s = 0.1, bond = 3.0 bohr, a_perp = 4.5 bohr, q/pi = 0.8
f = 0.190983+0.587785i, |f| = 0.618034
gap: E = 0.02 Ha = 0.5442 eV, tau = -0.1020 Ha, sigma(B) = 0.1020 Ha
gap: mu+1/mu = -2.562661, mu = -0.480201, -2.082459; zero roots 1, infinite 1
gap: arg(l0) = -1.078097 rad, det P(l0) = -2.913360e-02 Ha^2
gap: K0 rows 0.425687-0.039196i, 0.245078+0.000000i; 0.049681-0.092541i, 0.237119-0.524544i
gap: K1 rows -0.237119-0.524544i, 0.115923+0.215928i; 0.105033+0.000000i, -0.425687-0.039196i
gap: lam_in = -0.148390+0.456699i, |lam_in| = 0.480201
gap: lam_out = -0.643515+1.980536i, |lam_out| = 2.082459
gap: conj(lam_in) lam_out = 1.000000+0.000000i, lam_in lam_out = -0.809017-0.587785i
gap: kappa = 0.163011 1/bohr = 0.308046 1/Angstrom, 1/kappa = 6.1346 bohr
gap: 81-layer G ratio right -0.148390+0.456699i, left -0.148390-0.456699i
gap: |J| diagonal max 6.1e-17 Ha, partner 0.061232 Ha
gap: g_s AA = -23.44064, BB = 2.24043 1/Ha
gap, doubled layer: |roots| 0.230593, 4.336637; zero 3, infinite 3
band: E = 0.12 Ha = 3.2654 eV, tau = -0.1120 Ha, mu+1/mu = -0.701103, eta = 1e-07 Ha
band: lam = 0.782379+0.622802i, k_perp = 0.428657 1/bohr, dE/dtheta = -0.066383 Ha, v = -0.298724 a.u., ln|lam(E+i eta)| = 1.5064e-06
band: lam = -0.999032+0.043986i, k_perp = -0.428657 1/bohr, dE/dtheta = 0.066383 Ha, v = 0.298724 a.u., ln|lam(E+i eta)| = -1.5064e-06
band: g_s AA modes 11.190676-8.268796i, decimation 11.190669-8.268800i 1/Ha
det A = 0 at E = 0.083575 Ha: sigma_min(A) = 6.6e-19 Ha, mu+1/mu = -1.618034
det A = 0: lam = 0.309017+0.951057i, -0.809017+0.587785i
edge: slab level 0.05000000 Ha = 1.3606 eV, |X_beta| = 0.0e+00
edge: lam = -0.190983+0.587785i, slab ratio -0.190983+0.587785i, kappa = 0.106936 1/bohr
q/pi = 0.5: |f| = 1.414214, |X_beta| = 0.7241, nearest slab level off by 0.01703 Ha
q = pi, E = 0.02 Ha: zero roots 2, infinite 2, nullity of B^+ 1
q = pi: flat band at E = 0.122921 Ha, singular pencil flagged: True
success
```
